\section*{Bath Orbitals for a Fragment of a Slater Determinant}

\section*{The problem}

A large system in a mean-field state is to be treated piece by piece. One piece, the fragment, is kept in full, and we ask how much of the surroundings must be kept with it so that nothing in the state is lost.

Let the one-particle space have $L$ orthonormal spin orbitals with annihilation operators $a_p$. The first $n$ span the fragment $A$, and the other $L-n$ span the environment $B$. The state $|\Phi\rangle$ is a normalized Slater determinant of $N$ electrons,
\begin{equation}
|\Phi\rangle=\prod_{i=1}^{N}c_i^\dagger|0\rangle,\qquad
c_i^\dagger=\sum_p C_{pi}\,a_p^\dagger,\qquad C^\dagger C=1 .
\end{equation}
Its one-particle density matrix, in the index order used throughout, is
\begin{equation}
D_{pq}=\langle\Phi|a_q^\dagger a_p|\Phi\rangle,\qquad
D=\begin{pmatrix}D_{AA}&D_{AB}\\ D_{BA}&D_{BB}\end{pmatrix}.
\end{equation}
Entanglement here means entanglement between the Fock space of $A$ and that of $B$. The antisymmetry of a determinant does not by itself produce it: if every occupied orbital lies wholly in $A$ or wholly in $B$, the state is a product.

\section*{(a) The density matrix}

\textit{Express $D$ through $C$. Show that $D$ is a projector, and find the range in which the eigenvalues $\nu_k$ of $D_{AA}$ lie.}

\textbf{Solution.} Complete $C$ by $L-N$ further orthonormal columns to a unitary matrix $U$, and let $c_i^\dagger=\sum_pU_{pi}a_p^\dagger$ for all $i$. Since $UU^\dagger=1$, the inverse relations are $a_q^\dagger=\sum_iU_{qi}^*c_i^\dagger$ and $a_p=\sum_jU_{pj}c_j$. In $|\Phi\rangle$, $\langle c_i^\dagger c_j\rangle$ equals $\delta_{ij}$ for occupied $i$ and vanishes otherwise. Therefore
\begin{equation}
D_{pq}=\sum_{ij}U_{qi}^*U_{pj}\langle c_i^\dagger c_j\rangle
=\sum_{i=1}^{N}C_{pi}C_{qi}^*,\qquad D=CC^\dagger .
\end{equation}
Hence $D^\dagger=D$ and $D^2=C(C^\dagger C)C^\dagger=D$: $D$ projects on the occupied space.

Let $D_{AA}u_k=\nu_ku_k$ with orthonormal $u_k$, and use the same symbol for $u_k$ extended by zeros on $B$. Then $\nu_k=u_k^\dagger Du_k=\|C^\dagger u_k\|^2\ge0$. As $1-D$ is also a projector, $1-\nu_k=u_k^\dagger(1-D)u_k\ge0$. So $0\le\nu_k\le1$, and $\nu_k$ is the mean occupation of the fragment orbital $u_k$.

\section*{(b) The off-diagonal block}

\textit{Find the singular values of $D_{BA}$ in terms of the $\nu_k$, and construct the corresponding orthonormal orbitals in $B$.}

\textbf{Solution.} The $AA$ block of $D^2=D$ reads $D_{AA}^2+D_{AB}D_{BA}=D_{AA}$. Because $D$ is Hermitian, $D_{AB}=D_{BA}^\dagger$, and
\begin{equation}
D_{BA}^\dagger D_{BA}=D_{AA}(1-D_{AA}).
\label{gram}
\end{equation}
The squared singular values of $D_{BA}$ are the eigenvalues of the left side. The right side has the eigenvectors $u_k$, so the singular values are
\begin{equation}
s_k=\sqrt{\nu_k(1-\nu_k)} .
\end{equation}
If $L-n<n$, this list of $n$ numbers has more entries than the usual list of singular values; the surplus entries are zeros.

Call $\nu_k$ fractional if $0<\nu_k<1$, and let $m$ be the number of fractional values. For these define the bath orbitals
\begin{equation}
b_k=\frac{D_{BA}u_k}{s_k}.
\end{equation}
They are orthonormal by Eq.~(\ref{gram}):
\begin{equation}
b_k^\dagger b_l=\frac{u_k^\dagger D_{AA}(1-D_{AA})u_l}{s_ks_l}
=\frac{\nu_l(1-\nu_l)}{s_ks_l}\,\delta_{kl}=\delta_{kl}.
\end{equation}
If $\nu_k$ is 0 or 1, then $\|D_{BA}u_k\|^2=s_k^2=0$, and $u_k$ has no partner in $B$. The $b_k$ therefore span the range of $D_{BA}$.

Occupations $\nu$ and $1-\nu$ give the same singular value. A numerical singular value decomposition may then mix the two vectors. The bath space is unaffected, but the pairing used below needs eigenvectors of $D_{AA}$.

\section*{(c) One fragment orbital and its partner}

\textit{Show that $D$ leaves the plane of $u_k$ and $b_k$ invariant. Which orbital in this plane is occupied?}

\textbf{Solution.} The $BA$ block of $D^2=D$ is $D_{BA}D_{AA}+D_{BB}D_{BA}=D_{BA}$, or
\begin{equation}
D_{BB}D_{BA}=D_{BA}(1-D_{AA}).
\end{equation}
Applied to $u_k$ and divided by $s_k$, this gives $D_{BB}b_k=(1-\nu_k)b_k$. Equation~(\ref{gram}) also gives $D_{AB}b_k=D_{BA}^\dagger D_{BA}u_k/s_k=s_ku_k$. Together,
\begin{align}
Du_k&=\nu_ku_k+s_kb_k,\\
Db_k&=s_ku_k+(1-\nu_k)b_k .
\end{align}
In the basis $(u_k,b_k)$ the matrix of $D$ has trace 1 and determinant $\nu_k(1-\nu_k)-s_k^2=0$, so its eigenvalues are 1 and 0. The eigenvectors are
\begin{align}
\varphi_k&=\sqrt{\nu_k}\,u_k+\sqrt{1-\nu_k}\,b_k,\\
\chi_k&=\sqrt{1-\nu_k}\,u_k-\sqrt{\nu_k}\,b_k .
\end{align}
For $\varphi_k$, the coefficient of $u_k$ in $D\varphi_k$ is $\nu_k^{3/2}+s_k\sqrt{1-\nu_k}=\sqrt{\nu_k}\,(\nu_k+1-\nu_k)=\sqrt{\nu_k}$, and that of $b_k$ is $s_k\sqrt{\nu_k}+(1-\nu_k)^{3/2}=\sqrt{1-\nu_k}$. Hence $D\varphi_k=\varphi_k$. For $\chi_k$ the two coefficients are $\nu_k\sqrt{1-\nu_k}-s_k\sqrt{\nu_k}=0$ and $s_k\sqrt{1-\nu_k}-(1-\nu_k)\sqrt{\nu_k}=0$.

So $\varphi_k$ is occupied and $\chi_k$ is empty. One electron is shared between $u_k$ and $b_k$, as in a two-centre bond with weights $\nu_k$ and $1-\nu_k$.

\section*{(d) The rest of the environment}

\textit{Let $R$ be the part of $B$ orthogonal to all $b_k$. Show that it separates from the fragment and bath, and write $|\Phi\rangle$ accordingly.}

\textbf{Solution.} Take $r$ in $R$. It is orthogonal to the range of $D_{BA}$, so $D_{AB}r=D_{BA}^\dagger r=0$. Furthermore $b_k^\dagger D_{BB}r=(1-\nu_k)b_k^\dagger r=0$. Thus $Dr$ lies in $R$ again. A projector restricted to an invariant subspace is a projector, so $R$ has an orthonormal basis of filled orbitals $r_c$, the core, and empty orbitals.

The fragment orbitals without partner are eigenvectors of $D$ too: $Du_k=\nu_ku_k$ with $\nu_k=0$ or 1. Let $f_j$ denote the $n_1$ orbitals with $\nu=1$. We now have a complete eigenbasis of $D$, and its occupied members are the $\varphi_k$, $f_j$ and $r_c$. Their numbers satisfy
\begin{equation}
N=m+n_1+N_{\rm core}.
\label{count}
\end{equation}
They span the same space as the columns of $C$, so they are the columns of $CW$ with a unitary $N\times N$ matrix $W$. Antisymmetry of the creation operators turns the product of the new operators into $\det W$ times the old product, and $|\det W|=1$. Up to this phase,
\begin{equation}
|\Phi\rangle=\Big[\prod_{k=1}^{m}\varphi_k^\dagger\prod_{j=1}^{n_1}f_j^\dagger\Big]
\Big[\prod_c r_c^\dagger\Big]|0\rangle ,
\label{factor}
\end{equation}
where an orbital with a dagger stands for its creation operator. The first bracket contains $m+n_1$ electrons in fragment and bath; the second contains the core. The factorization is exact for a determinant, whatever its Hamiltonian.

\section*{(e) The Schmidt decomposition}

\textit{Find the Schmidt decomposition of $|\Phi\rangle$ between $A$ and $B$, and its entanglement entropy.}

\textbf{Solution.} Insert $\varphi_k^\dagger=\sqrt{\nu_k}\,u_k^\dagger+\sqrt{1-\nu_k}\,b_k^\dagger$ in Eq.~(\ref{factor}) and multiply out. Each term is labelled by the set $S$ of indices for which the $u_k^\dagger$ part is taken. Moving all fragment operators to the left costs a sign $\eta_S=\pm1$:
\begin{align}
|\Phi\rangle&=\sum_S\eta_S\sqrt{p_S}\;
\Big[\prod_{k\in S}u_k^\dagger\prod_jf_j^\dagger\Big]
\Big[\prod_{k\notin S}b_k^\dagger\prod_cr_c^\dagger\Big]|0\rangle,\\
p_S&=\prod_{k\in S}\nu_k\prod_{k\notin S}(1-\nu_k).
\end{align}
Different $S$ give orthogonal fragment states and orthogonal environment states. This is therefore a Schmidt decomposition, with signs absorbed in the states, and it has $2^m$ nonzero terms.

The $p_S$ are the probabilities of $m$ independent yes-or-no events. In $-\sum_Sp_S\ln p_S$ the logarithm is a sum over $k$, and summing over all other events gives 1. What remains is
\begin{equation}
S_{\rm ent}=-\sum_{k=1}^{m}\big[\nu_k\ln\nu_k+(1-\nu_k)\ln(1-\nu_k)\big].
\end{equation}
Each pair contributes at most $\ln2$, reached at $\nu_k=1/2$. For small $\nu_k$, $(1-\nu_k)\ln(1-\nu_k)\approx-\nu_k$, and the contribution tends to $\nu_k(1-\ln\nu_k)$. It vanishes at $\nu_k=0$, but more slowly than $\nu_k$ itself.

\section*{(f) How many bath orbitals are needed?}

\textit{Bound $m$ from above, and show that no smaller bath permits the separation found in (d).}

\textbf{Solution.} There are $m$ orthonormal vectors $u_k$ in $A$, $m$ vectors $b_k$ in $B$, $m$ occupied vectors $\varphi_k$ and $m$ empty vectors $\chi_k$. None of these sets can exceed the dimension of its space:
\begin{equation}
m\le\min(n,\;L-n,\;N,\;L-N).
\end{equation}
In particular, a fragment of $n$ orbitals is entangled with at most $n$ bath orbitals. Each bound can be reached. Random determinants with $(L,N,n)=(8,4,3)$, $(8,2,4)$, $(8,6,4)$ and $(8,4,6)$ gave $m=3,2,2,2$, limited in turn by $n$, $N$, $L-N$ and $L-n$.

For minimality, suppose a subspace $K$ of $B$ suffices: $|\Phi\rangle$ is the product of a state in $A\oplus K$ and a determinant in the rest of $B$. Let $r$ be any orbital in that rest and $a_r$ its annihilation operator. The determinant has a definite electron number. The operator $a_q^\dagger a_r$, with $q$ in $A$, lowers this number by one, so its expectation value is zero. This says $r^\dagger D_{BA}=0$ for every such $r$, which means that $K$ contains the range of $D_{BA}$. Its dimension is at least $m$, and the smallest choice is the span of the $b_k$.

\section*{(g) Spin}

\textit{Translate the count into spatial orbitals.}

\textbf{Solution.} If each occupied orbital has definite spin, $D$ has separate blocks for the two spins, and the construction applies to each. In a closed-shell determinant both blocks equal $P/2$, where $P$ is the spin-summed density matrix. The baths then coincide in space: $n$ spatial fragment orbitals need at most $n$ spatial bath orbitals, and the entropy is twice that of one spin. If the spins have different spatial orbitals, the two baths differ in general, and a common set that holds both may need up to $2n$ spatial orbitals.

\section*{(h) One atom of a hydrogen ring}

\textit{Six hydrogen atoms form a regular hexagon with neighbour distance $1.8$ bohr. Analyse the closed-shell Hartree--Fock determinant in the 6-31G basis, with one atom as fragment.}

\textbf{Solution.} The basis has an inner and an outer $s$ function on each atom. Symmetric orthogonalization of all twelve functions fixes what is meant by the orbitals of one atom. This is a convention, and the numbers below depend on it: if the two functions on each atom are first orthogonalized among themselves, the smaller occupation found below rises from $0.0012$ to $0.0071$. They depend still more on the basis. In cc-pVDZ the Hartree--Fock energy is $-3.2472$ hartree, the one-atom fragment has the fractional occupations $0.452$, $0.042$ and $0.005$, hence three bath orbitals and no core, and the entropy per spin is $0.90$ nat; in cc-pVTZ the energy is $-3.255$ hartree and the entropy $1.06$ nat. The 6-31G values below illustrate the construction and are not converged properties of the ring. Per spin, $L=12$, $N=3$ and $n=2$. The Hartree--Fock energy is $-3.2283$ hartree, and
\begin{equation}
D_{AA}=\begin{pmatrix}0.241359&0.248644\\0.248644&0.258641\end{pmatrix}.
\end{equation}
Its trace is $3/6=1/2$, since six equivalent atoms share three electrons. Its determinant is $0.0624253-0.0618238=0.0006015$, so
\begin{equation}
\nu_{1,2}=\tfrac14\pm\sqrt{\tfrac1{16}-0.0006015}=0.49879,\;0.001206 .
\end{equation}
The formula of (b) gives $s_1=\sqrt{0.49879\times0.50121}=0.5000$ and $s_2=\sqrt{0.001206\times0.998794}=0.0347$. The singular values computed directly from $D_{BA}$ agree. There are two bath orbitals, one core orbital by Eq.~(\ref{count}), and $12-2-2-1=7$ empty orbitals. With both spins, the embedded problem has four electrons in four spatial orbitals.

The ring symmetry links the small $\nu_2$ to the composition of the occupied orbitals. Take these orbitals to have angular momentum 0 and $\pm1$ around the ring, and let the unit vectors $w_0$ and $w_1$ give their inner and outer composition on an atom. Then $D_{AA}=\frac16w_0w_0^\dagger+\frac13w_1w_1^\dagger$, whose determinant is $\frac1{18}\sin^2\omega$, with $\omega$ the angle between $w_0$ and $w_1$. Symmetry alone does not fix $\omega$. The value $0.0006015$ gives $\sin\omega=0.104$, or $\omega\approx6^\circ$. The occupied orbitals use almost the same mixture of the two functions, and the orthogonal mixture $u_2$ is nearly empty.

The shape of $b_1$ can be understood with one function per atom. The same three angular momenta then give
\begin{equation}
D_{jl}=\tfrac16\big[1+2\cos\tfrac{\pi(j-l)}3\big],
\end{equation}
that is, $\frac12,\frac13,0,-\frac16$ at separations 0, 1, 2, 3. Hence $\nu=s=\frac12$, and the bath weights are $(\frac13)^2/\frac14=\frac49$ on each neighbour and $(\frac16)^2/\frac14=\frac19$ on the opposite atom. The 6-31G values are $0.442$ and $0.114$, with $0.001$ on each remaining atom.

The second bath orbital is different: $0.44$ of its weight is on the opposite atom, $0.25$ on each second neighbour and only $0.03$ on each neighbour. A bath orbital need not be close to the fragment. Normalization hides how weak this link is, for $\|D_{BA}u_2\|^2=s_2^2=0.0012$.

The Schmidt probabilities are $0.50121\times0.99879=0.5006$ for neither $u_k$ filled, $0.4982$ for $u_1$ alone, and $6.04\times10^{-4}$ and $6.01\times10^{-4}$ for $u_2$ alone and for both. The entropy per spin is $0.69314+0.00931=0.70245$ nat. For both spins it is $1.405$ nat, or $2.027$ bit.

If $b_2$ is left out, the density matrix $d$ of the kept orbitals is no longer a projector. The pair $u_1,b_1$ contributes nothing to ${\rm Tr}(d-d^2)$, while $u_2$ contributes $\nu_2(1-\nu_2)=1.204\times10^{-3}$, as found numerically. This defect equals $s_2^2$ and is small in this basis. The energy is more sensitive: replacing $\varphi_2$ by $b_2$ for both spins lowers the squared overlap with the determinant by only $\nu_2=0.0012$ per spin, but raises the energy by $0.0037$ hartree.

\section*{(i) Two neighbouring atoms}

\textit{Enlarge the fragment to two neighbouring atoms, $n=4$. Are four bath orbitals needed?}

\textbf{Solution.} No, because $N=3$. The occupations are $0.83116$, $0.16667$, $0.00217$ and 0, with singular values $0.3746$, $0.3727$, $0.0465$ and 0. There are three bath orbitals, and Eq.~(\ref{count}) leaves $3-3-0=0$ core orbitals. The other $12-4-3=5$ orbitals are empty. The state has $2^3=8$ Schmidt terms and an entropy of $0.920$ nat per spin, less than twice the one-atom value.

The second occupation is $1/6$ by symmetry. Measure the angle $\theta_j$ of each atom from the axis that bisects the fragment, whose atoms lie at $\pm30^\circ$. Of the occupied orbitals, one is odd under reflection in this axis, with amplitude $\sqrt{1/3}\,\sin\theta_j$ times $w_1$. Its weight on the fragment is $2\times\frac13\times\frac14=\frac16$. As the sole odd occupied orbital, it gives the one nonzero eigenvalue of the odd block of $D_{AA}$. The even occupations must add up to $1-\frac16=\frac56$, and indeed $0.83116+0.00217=0.83333$.

With one function per atom the occupations would be $\frac56$ and $\frac16$, and the singular values would coincide at $\sqrt5/6=0.3727$. This is the degeneracy noted in (b); the larger basis lifts it slightly.

\section*{(j) A correlated state}

\textit{What remains of the result if $|\Phi\rangle$ is replaced by a correlated state?}

\textbf{Solution.} $D_{BA}$ still has $n$ columns and so yields at most $n$ orbitals. But Eq.~(\ref{gram}) and the separation in (d) were derived from $D^2=D$. For a correlated state $D$ has eigenvalues $\lambda$ between 0 and 1, and $D-D^2$, with eigenvalues $\lambda(1-\lambda)$, is not zero. In general, Eq.~(\ref{gram}) and the separation of $R$ are then lost.

Full configuration interaction for the ring, which is complete within the 6-31G basis but not beyond it, gives $-3.3167$ hartree, $0.0884$ hartree below Hartree--Fock. For the one-atom fragment, $D_{AA}-D_{AA}^2-D_{AB}D_{BA}$ has the eigenvalues $0.0017$ and $0.0168$ per spin instead of zeros. Outside the two orbitals obtained from $D_{BA}$, the environment has one occupation of $0.976$, and the others reach up to $0.022$. A determinant there would require 1 and 0, so the rest of the environment is not a core of filled and empty orbitals, and the factorization of (d) fails.

A Schmidt decomposition still exists. The Fock space of $n$ spatial orbitals has dimension $4^n$, so at most $4^n$ environment states occur, here 16. They are many-electron states, however, and need not be built from $n$ orbitals and a common core. An embedding calculation that treats the interaction within fragment and bath, but takes the bath from a determinant, therefore starts from a separation that is exact for the determinant and approximate for the correlated state. The numerical output below lists the values used here.

\section*{Numbers as computed}
\begin{verbatim}
Random determinants: L N n -> bath size, Schmidt rank
  8 4 3 -> 3, 8
  8 2 4 -> 2, 4
  8 6 4 -> 2, 4
  8 4 6 -> 2, 4
H6 ring, neighbour distance: 1.8 bohr
Orbitals L: 12; electrons per spin N: 3
RHF/6-31G energy: -3.228295 hartree
One-atom fragment, n = 2 (all values per spin)
  D_AA elements 11, 12, 22: 0.241359 0.248644 0.258641
  occupations nu: 0.49879419 0.00120581
  singular values of D_BA: 0.49999855 0.03470383
  sqrt(nu(1-nu)): 0.49999855 0.03470383
  u_1 on inner, outer function: 0.694719 0.719282
  b_1 weight on atoms 2 to 6: 0.4419 0.0012 0.1138 0.0012 0.4419
  u_2 on inner, outer function: 0.719282 -0.694719
  b_2 weight on atoms 2 to 6: 0.0285 0.2497 0.4435 0.2497 0.0285
  bath orbitals: 2; core orbitals: 1; empty environment orbitals: 7
  Schmidt probabilities: 5.0060e-01 4.9819e-01 6.0436e-04 6.0145e-04
  overlap of rebuilt determinant: 1.0000000000
  entropy: 0.702453 nat
  entropy, both spins: 1.404906 nat = 2.026851 bit
  electrons in fragment plus bath: 2.000000
  Tr(d-d^2), two bath orbitals: 6.0e-15
  Tr(d-d^2), first bath orbital only: 1.2044e-03
Two-atom fragment, n = 4 (all values per spin)
  occupations nu: 0.83116245 0.16666667 0.00217088 0.00000000
  singular values of D_BA: 0.37460837 0.37267800 0.04654209 0.00000000
  bath orbitals: 3; core orbitals: 0
  Schmidt rank: 8; entropy: 0.920081 nat
Full CI state, one-atom fragment (per spin)
  full CI/6-31G energy: -3.316730 hartree
  eigenvalues of D_AA-D_AA^2-D_AB D_BA: 0.001696 0.016786
  occupations outside the bath: 0.97628 0.02157 0.01246 0.00232 0.00212 0.00200 0.00051 0.00037
  largest distance from 0 or 1: 0.023721
\end{verbatim}
